\section*{Failure of Møller operators and Dollard's modified operators in Coulomb scattering, part 1}

(Sections cited here and not found follow in the second part.)

\section{Coulomb scattering in time: failure of the M\o ller operators and Dollard's logarithmic phase}

\subsection{The result}

The relative motion of two point charges, without spin or relativity, has reduced mass $m$ and Hamiltonian
\begin{equation}
H=H_0+\frac{\alpha}{r},\qquad H_0=\frac{\mathbf p^2}{2m},\qquad \alpha=\frac{q_1q_2}{4\pi\varepsilon_0}\neq0 ,
\label{eq:H}
\end{equation}
on $L^2(\mathbb R^3)$, with $\alpha$ of either sign. A state is described in wave-number space by $\hat\psi(\mathbf k)=(2\pi)^{-3/2}\int e^{-i\mathbf k\cdot\mathbf x}\psi(\mathbf x)\,d^3x$, and a function of $k=|\mathbf k|$ written as an operator means multiplication of $\hat\psi$ by that function. The functions needed are
\begin{equation}
v=\frac{\hbar k}{m},\quad E=\frac{\hbar^2k^2}{2m},\quad \eta=\frac{m\alpha}{\hbar^2k},\quad
L_t=\operatorname{sgn}(t)\,\eta\ln\frac{4E|t|}{\hbar},
\label{eq:defs}
\end{equation}
where $4E|t|/\hbar=2kv|t|$. For $t\neq0$ define the unitary operators
\begin{align}
W(t)&=e^{iHt/\hbar}e^{-iH_0t/\hbar},\label{eq:W}\\
W_D(t)&=e^{iHt/\hbar}U_D(t),\qquad U_D(t)=e^{-iH_0t/\hbar}e^{-iL_t}.\label{eq:WD}
\end{align}
The ordinary M\o ller operators would be the strong limits of $W(t)$: if $W(t)\varphi\to\psi$ in norm, then $\|e^{-iHt/\hbar}\psi-e^{-iH_0t/\hbar}\varphi\|\to0$, so the true motion becomes free motion. Three statements hold.

(A) The limits $\Omega_{\rm out}\varphi=\lim_{t\to+\infty}W_D(t)\varphi$ and $\Omega_{\rm in}\varphi=\lim_{t\to-\infty}W_D(t)\varphi$ exist in norm for every $\varphi$. Both operators are isometric and satisfy $H\Omega=\Omega H_0$.

(B) $W(t)\varphi$ has a norm limit for no $\varphi\neq0$. For every $\lambda>1$,
\begin{equation}
\|W(\lambda t)\varphi-W(t)\varphi\|^2\to2\langle\varphi,[1-\cos(\eta\ln\lambda)]\varphi\rangle>0 ,
\label{eq:plateau}
\end{equation}
and $\langle\chi,W(t)\varphi\rangle\to0$ for all $\chi$ and $\varphi$.

(C) For an $s$-wave packet with radial function $\sqrt{2/\pi}\int_0^\infty a(k)\sin kr\,dk$, the state $\Omega_{\rm out/in}\varphi$ has radial function
\begin{equation}
\sqrt{2/\pi}\int_0^\infty a(k)\,e^{\mp i\sigma_0}F_0(\eta,kr)\,dk,\qquad \sigma_0=\arg\Gamma(1+i\eta),
\label{eq:C}
\end{equation}
with $F_0$ the regular Coulomb function, and $S=\Omega_{\rm out}^\dagger\Omega_{\rm in}$ is multiplication by $e^{2i\sigma_0}$.

The origin of $L_t$ is visible classically. A particle at $r\approx vt$ collects the phase $\hbar^{-1}\int^t\alpha\,dt'/(vt')=\eta\ln t+{\rm const}$, because $\alpha/\hbar v=\eta$, and this never settles. Its orbit also approaches no free orbit: for a radial orbit energy conservation gives $\dot r=v\sqrt{1-\alpha/Er}\approx v-\alpha/(mvr)$ at large $r$ (angular momentum adds a term of order $r^{-2}$, whose time integral converges), and inserting $r\approx vt$ gives, to leading order,
\begin{equation}
r-vt\approx-\frac{\alpha}{mv^2}\ln t+{\rm const}=-\frac{\eta}{k}\ln t+{\rm const}.
\label{eq:drift}
\end{equation}

\subsection{Two tools}

\paragraph{Hardy's inequality.} For smooth, rapidly decreasing $f$ on $\mathbb R^3$, expand a nonnegative quantity:
\begin{equation}
0\le\int\Big|\nabla f+\frac{\mathbf x}{2x^2}f\Big|^2=\int|\nabla f|^2+\frac14\int\frac{|f|^2}{x^2}+\frac12\int\frac{\mathbf x}{x^2}\cdot\nabla|f|^2 .
\end{equation}
Integrate the last term by parts outside a sphere of radius $\epsilon$. The surface term is of order $\epsilon^2\epsilon^{-1}$ and vanishes as $\epsilon\to0$, and $\nabla\cdot(\mathbf x/x^2)=3/x^2-2/x^2=1/x^2$, so the term equals $-\frac12\int|f|^2/x^2$. Therefore $\|f/x\|\le2\|\nabla f\|$. The inequality is used in both spaces. In position space, $\|\psi/r\|\le2\|k\psi\|\le\epsilon\|k^2\psi\|+\epsilon^{-1}\|\psi\|$ for every length $\epsilon>0$, since $2k\le\epsilon k^2+1/\epsilon$. The potential is thus bounded relative to $H_0$ with arbitrarily small bound, and the Kato--Rellich theorem makes $H$ self-adjoint on the domain of $H_0$. In wave-number space $\nabla_{\mathbf k}\hat h$ is the transform of $-i\mathbf x h$, so
\begin{equation}
\|k^{-1}h\|\le2\,\|rh\| .
\label{eq:hardy}
\end{equation}

\paragraph{Factorization of the free motion.} For real $\beta\neq0$ the Gaussian integral, continued from a decaying exponent, is
\begin{equation}
\int_{-\infty}^\infty e^{-i\beta u^2+iuy}\,du=\sqrt{\frac{\pi}{i\beta}}\;e^{iy^2/4\beta},
\label{eq:gauss}
\end{equation}
with $(i\beta)^{-1/2}=|\beta|^{-1/2}e^{-i\pi\operatorname{sgn}(\beta)/4}$. Using it in each Cartesian direction with $\beta=\hbar t/2m$ gives the free kernel $(m/2\pi i\hbar t)^{3/2}\exp[im|\mathbf x-\mathbf y|^2/2\hbar t]$. Expanding the square yields
\begin{equation}
e^{-iH_0t/\hbar}=J_tM_t,\quad M_t=e^{imr^2/2\hbar t},\quad
(J_th)(\mathbf x)=\Big(\frac{m}{i\hbar t}\Big)^{3/2}M_t(\mathbf x)\,\hat h\Big(\frac{m\mathbf x}{\hbar t}\Big).
\label{eq:fact}
\end{equation}
$J_t$ is unitary, since $J_t=e^{-iH_0t/\hbar}M_t^{-1}$. At the point $\mathbf x$ the function $\hat h$ is evaluated at $k=mr/\hbar|t|$, that is at $r=v|t|$, so for any radial $V$
\begin{equation}
V(r)\,J_t=J_t\,V(v|t|).
\label{eq:swap}
\end{equation}

\subsection{Existence of the modified operators}

Let $\hat\varphi$ be smooth and vanish outside a shell $0<k_1\le k\le k_2$; such $\varphi$ form a dense set $\mathcal D$. Then $U_D(t)\varphi$ lies in the domain of $H$ and is differentiable in $t$. From \eqref{eq:defs}, $dL_t/dt=\eta/|t|$ for both signs of $t$, and $\hbar\eta/|t|=\alpha/v|t|$. The product rule gives
\begin{equation}
\frac{d}{dt}W_D\varphi=\frac{i}{\hbar}e^{iHt/\hbar}\Big(\frac{\alpha}{r}-\frac{\alpha}{v|t|}\Big)e^{-iH_0t/\hbar}g_t,\qquad g_t=e^{-iL_t}\varphi .
\label{eq:cook}
\end{equation}
In the first term, \eqref{eq:fact} and \eqref{eq:swap} give $r^{-1}J_tM_tg_t=J_t(v|t|)^{-1}M_tg_t$. In the second, $(v|t|)^{-1}$ commutes with the free evolution and gives $J_tM_t(v|t|)^{-1}g_t$. With $1/v=m/\hbar k$,
\begin{equation}
\frac{d}{dt}W_D\varphi=\frac{i\alpha m}{\hbar^2|t|}\,e^{iHt/\hbar}J_t\,[k^{-1},M_t]\,g_t .
\label{eq:comm}
\end{equation}
Call its norm $c(t)$. Write $[k^{-1},M_t]=k^{-1}(M_t-1)-(M_t-1)k^{-1}$, apply \eqref{eq:hardy} to the first term, and use $|e^{i\vartheta}-1|\le|\vartheta|$, which gives $|M_t-1|\le mr^2/2\hbar|t|$:
\begin{equation}
c(t)\le\frac{|\alpha|m^2}{2\hbar^3t^2}\Big(2\|r^3g_t\|+\|r^2k^{-1}g_t\|\Big).
\label{eq:bound}
\end{equation}
The two norms are norms of derivatives: $\|r^3g\|^2=\sum_j\|\partial_{k_j}\nabla_{\mathbf k}^2\hat g\|^2$ and $\|r^2k^{-1}g\|=\|\nabla^2_{\mathbf k}(\hat g/k)\|$. Every derivative of $L_t$ is linear in $\ln|t|$ with coefficients bounded on the shell, and at most three such factors multiply, so the bracket is at most $C\ln^3|t|$ at large $|t|$ (logarithms of a time are taken relative to any fixed time unit). Hence $c=O(\ln^3|t|/t^2)$ is integrable, and $\|W_D(t_2)\varphi-W_D(t_1)\varphi\|\le|\int_{t_1}^{t_2}c\,dt|$ tends to zero as $t_1,t_2\to\pm\infty$. This is Cook's criterion, and the limits exist on $\mathcal D$.

For general $\psi$ choose $\varphi\in\mathcal D$ with $\|\psi-\varphi\|<\epsilon$. Unitarity gives $\|W_D(t_2)\psi-W_D(t_1)\psi\|\le2\epsilon+\|W_D(t_2)\varphi-W_D(t_1)\varphi\|$, so the limit exists for $\psi$ too. The norm is continuous under norm limits, so $\|\Omega\psi\|=\|\psi\|$. For the intertwining, \eqref{eq:WD} gives
\begin{equation}
e^{iHs/\hbar}W_D(t)=W_D(t+s)\,e^{iH_0s/\hbar}\,e^{i(L_{t+s}-L_t)},
\end{equation}
and $L_{t+s}-L_t=\pm\eta\ln(1+s/t)\to0$ at each $k>0$. By dominated convergence the last factor tends strongly to $1$, so $e^{iHs/\hbar}\Omega=\Omega e^{iH_0s/\hbar}$; differentiating at $s=0$ on the domain of $H_0$ gives $H\Omega=\Omega H_0$. This proves (A). The asymptotic energy and velocity distributions are therefore well defined even though the phase does not settle.

\subsection{Failure of the ordinary operators}

Take $t>0$ and $\Omega=\Omega_{\rm out}$; negative times follow by complex conjugation. Definition \eqref{eq:WD} gives $W(t)\varphi=W_D(t)\chi$ with $\chi=e^{iL_t}\varphi$. Hold $t$ fixed and follow $W_D(s)\chi$ from $s=t$ to infinity. The vector entering \eqref{eq:bound} is now $g_s=e^{-i(L_s-L_t)}\varphi=e^{-i\eta\ln(s/t)}\varphi$, so the bracket is at most $C[1+\ln(s/t)]^3$ with $C$ independent of $t$. With $s=te^{w}$, $\int_t^\infty[1+\ln(s/t)]^3s^{-2}ds=t^{-1}\int_0^\infty(1+w)^3e^{-w}dw=(1+3+6+6)/t$. Thus, for $\varphi\in\mathcal D$,
\begin{equation}
\|W(t)\varphi-\Omega e^{iL_t}\varphi\|\le\frac{8C|\alpha|m^2}{\hbar^3t},
\label{eq:key}
\end{equation}
and the density argument shows that the left side tends to zero for every $\varphi$. The ordinary operator tracks the modified one applied to a state whose phase keeps turning.

Since $\Omega$ is isometric and $L_{\lambda t}-L_t=\eta\ln\lambda$,
\begin{equation}
\|\Omega e^{iL_{\lambda t}}\varphi-\Omega e^{iL_t}\varphi\|^2=\|(e^{i\eta\ln\lambda}-1)\varphi\|^2=2\langle\varphi,[1-\cos(\eta\ln\lambda)]\varphi\rangle ,
\end{equation}
which does not depend on $t$. Together with \eqref{eq:key} this gives the limit in \eqref{eq:plateau}. The factor $1-\cos(\eta\ln\lambda)$ vanishes only on the countable set of spheres where $\eta(k)\ln\lambda$ is a multiple of $2\pi$, a set of measure zero, so the limit is positive for $\varphi\neq0$. A convergent $W(t)\varphi$ would make the distance tend to zero, so no norm limit exists.

For the matrix elements split $\chi=\Omega\chi'+\chi_\perp$ with $\chi_\perp$ orthogonal to the range of $\Omega$, which is closed because $\Omega$ is isometric. By \eqref{eq:key}, $\langle\chi,W(t)\varphi\rangle=\langle\chi',e^{iL_t}\varphi\rangle+o(1)$. For $\chi',\varphi\in\mathcal D$ set $t=\lambda t_1$ with $t_1$ fixed, $\Lambda=\ln\lambda$, and let $\varrho(k)=k^2e^{iL_{t_1}}\int\overline{\hat\chi'}\hat\varphi\,d\Omega_{\mathbf k}$, the integral running over directions. Because $\eta'=d\eta/dk=-\eta/k$ has no zero, one integration by parts is allowed:
\begin{equation}
\Big|\int\varrho\,e^{i\eta\Lambda}dk\Big|=\Big|\frac{1}{i\Lambda}\int\Big(\frac{\varrho}{\eta'}\Big)'e^{i\eta\Lambda}dk\Big|\le\frac1\Lambda\int\Big|\Big(\frac{\varrho}{\eta'}\Big)'\Big|dk\to0 .
\label{eq:RL}
\end{equation}
Density extends this to all vectors, and (B) is proved without any use of completeness. The decay variable is $\ln t$: components of different $k$ dephase only when $\Delta\eta\ln\lambda$ reaches order one, where $\Delta\eta$ is the spread of $\eta$ in the packet.

\subsection{Sharp rates for an $s$-wave packet}

For $\psi=u(r)/\sqrt{4\pi}\,r$ the angular integral in the Fourier transform gives $\hat\psi=a(k)/\sqrt{4\pi}\,k$ with $a(k)=\sqrt{2/\pi}\int_0^\infty u\sin kr\,dr$, and $\|\psi\|^2=\int|u|^2dr=\int|a|^2dk$. Multiplication by $r^2$ is $-\nabla_{\mathbf k}^2$, which acts on $a$ as $-d^2/dk^2$. If $a$ vanishes near $k=0$, the odd extensions of $u$ and $a$ are a smooth one-dimensional Fourier pair and $\|r^nu\|=\|a^{(n)}\|$. Averages are written $\langle f\rangle=\int|a|^2f\,dk$, and primes denote $d/dk$.

Without the subtraction in \eqref{eq:cook}, the same steps give the ordinary Cook integrand $c_0(t)=(|\alpha|m/\hbar^2t)\|k^{-1}M_t\varphi\|$. By \eqref{eq:hardy}, $\|k^{-1}(M_t-1)\varphi\|=O(1/t)$, so
\begin{equation}
c_0(t)=\frac{\langle\eta^2\rangle^{1/2}}{t}+O(t^{-2}),
\label{eq:c0}
\end{equation}
whose integral diverges logarithmically.

In \eqref{eq:comm} expand $M_t=1+imr^2/2\hbar t+R_t$ with $|R_t|\le\frac12(mr^2/2\hbar t)^2$. The argument that led to \eqref{eq:bound} gives $\|[k^{-1},R_t]g\|=O(\ln^5t/t^2)$, five derivatives now being needed. The leading commutator is
\begin{equation}
[k^{-1},r^2]g=-\frac{g''}{k}+\Big(\frac gk\Big)''=-\frac{2g'}{k^2}+\frac{2g}{k^3}.
\end{equation}
Hence $[k^{-1},M_t]g=-(im/\hbar t)(g'/k^2-g/k^3)+O(\ln^5t/t^2)$ and
\begin{equation}
c(t)=\frac{|\alpha|m^2}{\hbar^3t^2}\Big\|\frac{g_t'}{k^2}-\frac{g_t}{k^3}\Big\|+O\Big(\frac{\ln^5t}{t^3}\Big).
\label{eq:lead}
\end{equation}
To integrate the vector itself, put $J_s=e^{-iH_0s/\hbar}M_s^{-1}$, replace $M_s^{-1}$ by $1$ (the change in the derivative is $O(\ln^3s/s^3)$), and use $g_s'=(a'-iL_s'a)e^{-iL_s}$. The factors $i$ and $-i$ multiply to $1$:
\begin{equation}
\frac{d}{ds}W_D\varphi=\frac{\alpha m^2}{\hbar^3s^2}W_D(s)\Big[\frac{a'-iL_s'a}{k^2}-\frac{a}{k^3}\Big]+O\Big(\frac{\ln^5s}{s^3}\Big).
\label{eq:vec}
\end{equation}
The bracket has the form $b_1+b_2\ln s$ with $b_1,b_2\in\mathcal D$ fixed, and \eqref{eq:bound} gives $W_D(s)b_j=\Omega b_j+O(\ln^3s/s)$, so $W_D(s)$ may be replaced by $\Omega$ within the stated error. Now $L_s'=\eta'\ln(2\hbar k^2s/m)+2\eta/k$, and $\int_t^\infty s^{-2}\ln s\,ds=(\ln t+1)/t$, so $\int_t^\infty L_s's^{-2}ds=(L_t'+\eta')/t=(L_t'-\eta/k)/t$. Therefore
\begin{equation}
\|W_D(t)\varphi-\Omega\varphi\|=\frac{|\alpha|m^2}{\hbar^3t}\Big\|\frac{a'}{k^2}-\frac{a}{k^3}-\frac{ia}{k^2}\Big(L_t'-\frac\eta k\Big)\Big\|+O\Big(\frac{\ln^5t}{t^2}\Big).
\label{eq:errD}
\end{equation}
The convergence goes as $\ln t/t$. Since $|\alpha|m^2/\hbar^3tk^2=|\eta|/vt$, the error is $|\eta|$ times a length divided by the distance travelled; the length combines the packet width $\|a'\|$ with the logarithmic displacement $L_t'-\eta/k$. Replacing $a$ by $ae^{iL_t}$ turns $a'$ into $(a'+iL_t'a)e^{iL_t}$, which cancels the logarithm and sharpens \eqref{eq:key} to
\begin{equation}
\|W(t)\varphi-\Omega e^{iL_t}\varphi\|=\frac{|\alpha|m^2}{\hbar^3t}\Big\|\frac{a'}{k^2}-\frac{a}{k^3}+\frac{i\eta a}{k^3}\Big\|+O(t^{-2}).
\label{eq:err0}
\end{equation}
The remainder carries no logarithm because only $\ln(s/t)$ enters the estimates, as in \eqref{eq:key}.

This part has proved that Dollard's modified operators exist and that the ordinary Møller operators do not, statements (A) and (B), and has derived the leading rates for an $s$-wave packet. It remains to prove statement (C), which expresses the limits through Coulomb waves and gives $S$, to discuss the range of validity, and to check the results numerically for an electron and a proton.
